# Mott–Schottky resistance of a grain boundary

## Statement

**Conventions.** The coordinate $x$ is measured from the boundary plane, along its normal. The electric potential $\varphi$ is counted from its bulk value, $e>0$ is the elementary charge, $\varepsilon=\varepsilon_r\varepsilon_0$ is the permittivity, and concentrations are number densities. Resistances are resistance times area, and capacitances are per area. The subscript b denotes the bulk.

**Premises.**

1. The boundary core is a plane at $x=0$ with positive charge $Q$ per area. It has zero thickness and adds no resistance of its own.
2. Acceptors of charge $-e$ are immobile and have the uniform concentration $c_A$. In a layer of width $\lambda^*$ on each side of the core, the charge of the mobile carriers is dropped from Poisson's equation. Outside these layers the mobile carriers make the crystal neutral.
3. The permittivity is uniform. Without applied voltage the two layers are mirror images, the field vanishes outside them, and the core lies at $\varphi(0)=\Delta\varphi>0$.
4. One mobile species of charge $ze$, with $z>0$, carries the current. It obeys Boltzmann statistics, and its standard chemical potential and mobility are uniform.
5. The current flows along $x$, and the resistance is that for a small steady voltage. For the capacitance, $Q$ stays fixed while the outer edges of the layers move.

Let $u=ze\Delta\varphi/kT$, and let $\rho_{gb}$ be the mean resistivity of the two layers, so that $R_{gb}=2\lambda^*\rho_{gb}$.

**Results.** The layer width is

$$\lambda^*=\sqrt{\frac{2\varepsilon\Delta\varphi}{e c_A}} \tag{1}$$

The resistivity ratio is

$$\frac{\rho_{gb}}{\rho_b}=J(u)=\int_0^1 e^{us^2}\,ds\;\sim\;\frac{e^{u}}{2u}\qquad(u\to\infty) \tag{2}$$

where $\sim$ means that the quotient of the two sides tends to 1. If $\Delta\varphi$ does not depend on temperature, the activation energy of the layers exceeds that of the bulk by

$$E_{gb}-E_b=ze\Delta\varphi-kT\,[1+o(1)]\qquad(u\to\infty) \tag{3}$$

The capacitance of the boundary is

$$C_{gb}=\frac{\varepsilon}{2\lambda^*} \tag{4}$$

## Proof

### Potential and layer width

For $0<x<\lambda^*$ the charge density is $-ec_A$, so Poisson's equation reads

$$\frac{d^2\varphi}{dx^2}=\frac{ec_A}{\varepsilon}.$$

At $x=\lambda^*$ both the potential and the field vanish. Two integrations from this edge give

$$\varphi(x)=\frac{ec_A}{2\varepsilon}(\lambda^*-x)^2=\Delta\varphi\left(1-\frac{x}{\lambda^*}\right)^2 .$$

The condition $\varphi(0)=\Delta\varphi$ requires $\Delta\varphi=ec_A\lambda^{*2}/2\varepsilon$, which is (1). By symmetry, the potential on the other side follows on replacing $x$ by $|x|$.

### Resistivity of the layers

In equilibrium the electrochemical potential $\tilde\mu$ of the carrier is uniform. With Boltzmann statistics and a uniform standard potential this means

$$c(x)=c_b\,e^{-ze\varphi(x)/kT}.$$

The carrier is therefore depleted where $\varphi>0$. With uniform mobility the conductivity $\sigma$ is proportional to $c$, so the local resistivity is $\rho_b\,e^{ze\varphi/kT}$.

Under a small voltage the current density is $j=-(\sigma/ze)\,d\tilde\mu/dx$. Since $d\tilde\mu/dx$ is itself of first order in the voltage, $j$ to first order follows with the equilibrium profile of $\sigma$. In the steady state $j$ is uniform, so

$$\frac{\tilde\mu(-\lambda^*)-\tilde\mu(\lambda^*)}{ze}=j\int_{-\lambda^*}^{\lambda^*}\frac{dx}{\sigma(x)} .$$

The carrier concentration is the same in both adjoining bulk regions, so the left side is the electric voltage across the layers. The integral is thus $R_{gb}$. Division by $2\lambda^*\rho_b$ and the substitution $s=1-|x|/\lambda^*$ give

$$\frac{\rho_{gb}}{\rho_b}=\frac{1}{2\lambda^*}\int_{-\lambda^*}^{\lambda^*}e^{u(1-|x|/\lambda^*)^2}dx=\int_0^1e^{us^2}ds=J(u).$$

### Large barrier

Put $w=\sqrt u$ and define

$$F(w)=\int_0^w e^{y^2}dy,\qquad G(w)=\frac{e^{w^2}}{2w}.$$

The substitution $y=ws$ shows that $J=F/w$. The derivatives are

$$F'=e^{w^2},\qquad G'=e^{w^2}\left(1-\frac{1}{2w^2}\right).$$

Since $G\to\infty$ and $F'/G'\to1$, l'Hôpital's rule gives $F/G\to1$. Hence $J\sim G/w=e^u/2u$, which completes (2).

The activation energy needs the next term as well. Let $H=e^{w^2}/4w^3=G/2w^2$. Then

$$F'-G'=\frac{e^{w^2}}{2w^2},\qquad H'=e^{w^2}\left(\frac{1}{2w^2}-\frac{3}{4w^4}\right).$$

Since $H\to\infty$ and $(F'-G')/H'\to1$, the same rule gives $(F-G)/H\to1$. Therefore

$$J(u)=\frac{e^u}{2u}\left[1+\frac{1}{2u}+o\!\left(\frac1u\right)\right]. \tag{5}$$

### Excess activation energy

Let $\beta=1/kT$ and define each activation energy by $E=d\ln\rho/d\beta$. Then

$$E_{gb}-E_b=\frac{d\ln J}{d\beta}=\frac{d\ln J}{du}\,\frac{du}{d\beta}.$$

If both energies are defined with $\rho/T$ in place of $\rho$, the factor $1/T$ cancels in the ratio and the difference is the same.

Differentiating $J=F(\sqrt u)/\sqrt u$ gives $J'=e^u/2u-J/2u$, so

$$\frac{d\ln J}{du}=\frac{e^u}{2uJ}-\frac{1}{2u}. \tag{6}$$

By (5), the first term on the right is $1-1/2u+o(1/u)$. Hence

$$\frac{d\ln J}{du}=1-\frac1u+o\!\left(\frac1u\right).$$

For constant $\Delta\varphi$, $du/d\beta=ze\Delta\varphi=u\,kT$. Multiplication gives (3).

If $\Delta\varphi$ depends on temperature, $u=ze\beta\Delta\varphi$ and $\beta\,d/d\beta=-T\,d/dT$ give instead

$$E_{gb}-E_b=ze\left(\Delta\varphi-T\frac{d\Delta\varphi}{dT}\right)\left[1-\frac1u+o\!\left(\frac1u\right)\right].$$

The width $\lambda^*$ does not enter, because $J$ depends on $u$ alone.

### Capacitance

Let a voltage change the left and right widths to $\lambda_1$ and $\lambda_2$. The field outside the layers is set to zero for this calculation, so Gauss's law requires $ec_A(\lambda_1+\lambda_2)=Q$. Without voltage the same law gives $Q=2ec_A\lambda^*$. With $Q$ fixed, the widths are

$$\lambda_1=\lambda^*+\delta,\qquad \lambda_2=\lambda^*-\delta .$$

The potential rises by $ec_A\lambda_1^2/2\varepsilon$ from the left bulk to the core and falls by $ec_A\lambda_2^2/2\varepsilon$ from the core to the right bulk. The right bulk therefore lies higher than the left by

$$V=\frac{ec_A}{2\varepsilon}\left(\lambda_1^2-\lambda_2^2\right)=\frac{2ec_A\lambda^*\delta}{\varepsilon}.$$

On the right, mobile charge $ec_A\delta$ per area has filled the strip that the layer gave up. On the left, the same charge has left the strip that the layer gained. The stored charge is thus $q=ec_A\delta$, and $q/V=\varepsilon/2\lambda^*$, which is (4).

Together with $R_{gb}=2\lambda^*\rho_{gb}$ this gives $R_{gb}C_{gb}=\varepsilon\rho_{gb}$. A bulk slab of thickness $L$ has $R=\rho_bL$ and $C=\varepsilon/L$, with the product $\varepsilon\rho_b$. The ratio of the two time constants is therefore again $J(u)$.

## Illustration: protons in Y-doped BaZrO₃

Let yttrium occupy a fraction 0.1 of the Zr sites, as acceptors of charge $-e$ compensated in the bulk by protons, so that $z=1$. The temperature is 500 K. The barrier is an assumed parameter, $\Delta\varphi=$ 0.5 V, taken as independent of temperature.

The compiled values for BaZrO₃ are a cubic lattice constant $a=$ 4.191 Å (Evaestov 2010, room temperature presumed) and a static dielectric constant $\varepsilon_r=$ 47 (arXiv:cond-mat/0603674, 0 K). The model carries both over to the doped crystal at the stated temperature. The cubic perovskite cell holds one Zr site, so

$$c_A=\frac{0.1}{a^3}$$

for the stated yttrium fraction. The formulas then give:

| Quantity | Formula | Value |
|---|---|---|
| Acceptor concentration | $c_A$ | 1.36 × 10²¹ cm⁻³ |
| Layer width | (1) | 1.38 nm |
| Reduced barrier | $u=e\Delta\varphi/kT$ | 11.6 |
| Resistivity ratio, integral | $J(u)$ | 4960 |
| Resistivity ratio, large barrier | $e^u/2u$ | 4720 |
| Excess activation energy, from (6) | $e\Delta\varphi\,d\ln J/du$ | 0.454 eV |
| Excess activation energy, large barrier | $e\Delta\varphi-kT$ | 0.457 eV |
| Capacitance | (4) | 0.150 F/m² |

The large-barrier form of the ratio lies 4.8 % below the integral. Since $R_{gb}=2\lambda^*J\rho_b$, one boundary of this model has the resistance of a bulk layer of thickness $2\lambda^*J=$ 13.7 µm, although its two depletion layers together are 2.77 nm wide.